\section*{Thermal runaway field of a leaky dielectric film}

\section{Problem}

A leaky insulating film of thickness $d$ lies between two electrodes. A voltage source holds the field $E$ in the film fixed. The film has a single temperature $T_0+\theta$, where $T_0$ is the temperature of the surroundings and $\theta$ the temperature rise. Its conductivity grows exponentially with the rise,
\begin{equation}
\sigma(\theta)=\sigma_0\,e^{a\theta},\qquad a>0,
\label{eq:sigma}
\end{equation}
and does not depend on the field. Heat leaves the film at the rate $h\theta$ per unit area. The heat capacity per unit area, including whatever is heated together with the film, is $C$.

\begin{enumerate}
\item Estimate by scaling the field at which the film can no longer hold a steady temperature.
\item Find this field, $E_c$, within the model, and show that the temperature rise at $E_c$ is $1/a$.
\item Decide which steady states are stable, and what changes if the current is held fixed or a resistor is put in series.
\item Evaluate the result for a leaky TiO$_2$ capacitor film that covers a silicon die in moving air: $d=100$ nm, $T_0=400$ K, $\sigma_0=1.0\times10^{-7}$ S/cm, $h=0.010$ W/(cm$^2$\,K). Conduction is thermally activated with energy $E_a=0.50$ eV. These are rough typical values for an oxygen-deficient film, and $\sigma_0$ is the ratio of current density to field near $0.30$ MV/cm.
\end{enumerate}

\section{First estimate by scaling}

The Joule heat per unit volume is $\sigma E^2$, so the heat per unit area is $\sigma E^2 d$. The energy balance is
\begin{equation}
C\frac{d\theta}{dt}=\sigma_0E^2d\,e^{a\theta}-h\theta .
\label{eq:balance}
\end{equation}
The natural unit of temperature rise is $1/a$, the rise that multiplies the conductivity by $e=2.718\ldots$ With $u=a\theta$ and $\tau=C/h$, multiplying (\ref{eq:balance}) by $a/h$ gives
\begin{equation}
\tau\frac{du}{dt}=\lambda e^{u}-u,\qquad
\lambda=\frac{a\sigma_0E^2d}{h}.
\label{eq:reduced}
\end{equation}
One dimensionless number, $\lambda$, decides whether a steady state exists. It is the rise that the unheated conductivity would produce, $\sigma_0E^2d/h$, measured in units of $1/a$. If $\lambda\ll1$, a film that starts cold warms too little to change its own conductivity much. If $\lambda$ is of order one, heating and conductivity reinforce each other. Setting $\lambda=1$ gives the estimate
\begin{equation}
E_{\rm est}=\sqrt{\frac{h}{a\sigma_0d}} .
\label{eq:estimate}
\end{equation}
Scaling fixes the dependence on every parameter, but not the numerical factor.

\section{Solution of the model}

\subsection{The last steady state}

In a steady state the right side of (\ref{eq:reduced}) vanishes, hence
\begin{equation}
\lambda=f(u),\qquad f(u)=u\,e^{-u},\qquad f'(u)=(1-u)e^{-u}.
\label{eq:steady}
\end{equation}
The function $f$ starts from zero at $u=0$, rises until $u=1$, and then falls towards zero. Its maximum is $f(1)=1/e$. There are therefore two steady states for $0<\lambda<1/e$, one for $\lambda=1/e$, and none for larger $\lambda$. The last steady state has $u=1$, so that
\begin{equation}
\theta_c=\frac1a ,
\label{eq:thetac}
\end{equation}
and $a\sigma_0E_c^2d/h=1/e$ gives
\begin{equation}
E_c=\sqrt{\frac{h}{e\,a\,\sigma_0\,d}} .
\label{eq:Ec}
\end{equation}

The same result follows from a picture of heat gain and heat loss plotted against $\theta$. At the last steady state the exponential gain curve touches the straight loss line, so both the values and the slopes agree:
\begin{align}
\sigma_0E_c^2d\,e^{a\theta_c}&=h\theta_c,\\
a\,\sigma_0E_c^2d\,e^{a\theta_c}&=h .
\end{align}
Dividing the second equation by the first gives $a=1/\theta_c$. The cooling coefficient, the thickness and $\sigma_0$ cancel. They set the field at which the curves touch, but not the temperature rise at which they do so.

The heat removed at this point is $h\theta_c=h/a$ per unit area. The current density is $\sigma_0e^{a\theta_c}E_c=e\,\sigma_0E_c$, which is $e$ times its unheated value at the same field.

\subsection{Stability and the course of runaway}

Let $u=u_s+\delta$, where $u_s$ is a steady state and $\delta$ is small. To first order, (\ref{eq:reduced}) becomes
\begin{equation}
\tau\frac{d\delta}{dt}=(\lambda e^{u_s}-1)\,\delta=(u_s-1)\,\delta ,
\end{equation}
because $\lambda e^{u_s}=u_s$. The lower state, with $u_s<1$, is stable. The upper state, with $u_s>1$, is unstable. A film switched on cold at $E<E_c$ warms up to the lower state and stays there. If a disturbance carries it past the upper state, it runs away although $E<E_c$. Thus $1/a$ is the largest rise on the stable branch, not the largest rise from which the film can recover.

For $E>E_c$ the temperature rises without bound in this model. To see this, find the minimum of $g(u)=\lambda e^u-u$ over $u\ge0$. For $1/e<\lambda<1$ it lies where $\lambda e^u=1$, that is at $u=-\ln\lambda$, and its value is $1+\ln\lambda>0$. For $\lambda\ge1$ the function does not decrease for $u\ge0$, and its minimum is $g(0)=\lambda>0$. In both cases $du/dt$ stays above a positive number.

\subsection{Two limits of the stable branch}

At low field $u$ is small. Inserting $u\approx\lambda$ into $u=\lambda e^u\approx\lambda(1+u)$ gives
\begin{equation}
u\approx\lambda+\lambda^2,\qquad \lambda=\frac1e\left(\frac{E}{E_c}\right)^2 .
\label{eq:low}
\end{equation}
The first term is heating at constant conductivity, and the second is the first sign of feedback.

Close to $E_c$ put $u=1-\delta$. Then
\begin{equation}
\left(\frac{E}{E_c}\right)^2=e\,u\,e^{-u}=(1-\delta)e^{\delta}
\approx(1-\delta)\left(1+\delta+\frac{\delta^2}{2}\right)\approx1-\frac{\delta^2}{2},
\end{equation}
so that, to leading order,
\begin{equation}
a\theta\approx1\mp\sqrt{2\left[1-(E/E_c)^2\right]},
\label{eq:near}
\end{equation}
with the minus sign for the stable state. The slope $d\theta/dE$ of the stable branch grows without bound as $E$ approaches $E_c$, while $\theta$ itself stays finite.

\subsection{The part played by the source}

If the current density $J$ is fixed and uniform, the heat per unit area is $J^2d/\sigma=(J^2d/\sigma_0)e^{-a\theta}$. The net heating $(J^2d/\sigma_0)e^{-a\theta}-h\theta$ is positive at $\theta=0$, decreases steadily, and becomes negative at large $\theta$. It has one zero, which is stable. A uniform film does not run away under this drive. The argument does not cover a current that gathers into a filament.

Now let a voltage $V_s$ feed the film through a series resistance. Write $R_s$ for the series resistance times area and $R(\theta)=(d/\sigma_0)e^{-a\theta}$ for the same quantity of the film. The current density is $V_s/(R+R_s)$. If the heat of the resistor is released elsewhere, the steady balance is
\begin{equation}
\frac{V_s^2R}{(R+R_s)^2}=h\theta
\quad\Longrightarrow\quad
V_s^2=h\theta\,\frac{(R+R_s)^2}{R}.
\end{equation}
The runaway voltage is the local maximum of $V_s$ along the branch that starts cold. Since $dR/d\theta=-aR$, setting the logarithmic derivative to zero gives
\begin{equation}
\frac1\theta-\frac{2aR}{R+R_s}+a=0
\quad\Longrightarrow\quad
a\theta=\frac{R+R_s}{R-R_s}.
\label{eq:series}
\end{equation}
Here $R$ is taken at the same $\theta$, so the condition is implicit, and it requires $R>R_s$. Where such a maximum exists, the series resistance raises the critical rise above $1/a$, because part of the voltage leaves the film as the film becomes more conducting. With $u=a\theta$ and $R=R(0)e^{-u}$, condition (\ref{eq:series}) becomes $R_s/R(0)=e^{-u}(u-1)/(u+1)$. The right side is largest where $1/(u-1)-1/(u+1)=1$, that is at $u=\sqrt3$, and its value there is $0.047$. If $R_s$ exceeds this fraction of the cold film resistance $R(0)$, the voltage $V_s$ rises steadily with $\theta$, and the uniform film does not run away at all. For a smaller $R_s>0$, condition (\ref{eq:series}) has two roots. The smaller one, with $1<u<\sqrt3$, is the maximum that ends the cold branch. The larger one is a minimum, beyond which $V_s$ rises again. Past the maximum the film therefore jumps to a hot steady state. There the resistor is the larger of the two resistances if $R_s/R(0)$ is below about $0.03$. Closer to the threshold of $0.047$, the hot film still has the larger resistance. A real film may be damaged before it gets there.

\section{Numbers for the TiO$_2$ film}

The coefficient $a$ follows from activated conduction,
\begin{equation}
\sigma(T)=\sigma_0\exp\left[\frac{E_a}{k}\left(\frac1{T_0}-\frac1T\right)\right],
\label{eq:arr}
\end{equation}
with $k$ the Boltzmann constant. Its logarithmic slope at $T_0$ is
\begin{equation}
a=\frac{E_a}{kT_0^2}=\frac{0.50\ \mathrm{eV}}{(0.03447\ \mathrm{eV})(400\ \mathrm{K})}=0.03626\ \mathrm{K^{-1}},
\end{equation}
hence $\theta_c=1/a=27.6$ K. With $d=10^{-5}$ cm, equation (\ref{eq:Ec}) gives
\begin{equation}
E_c=\sqrt{\frac{0.010}{2.718\times0.03626\times10^{-7}\times10^{-5}}}\ \frac{\mathrm V}{\mathrm{cm}}
=3.2\times10^{5}\ \frac{\mathrm V}{\mathrm{cm}},
\end{equation}
or $0.32$ MV/cm ($32$ MV/m). The voltage is $E_cd=3.2$ V. The current density is $0.032$ A/cm$^2$ without heating and $0.087$ A/cm$^2$ at the last steady state, where the film dissipates $0.28$ W/cm$^2$. A numerical search for the last steady state that starts from the energy balance (\ref{eq:balance}) gives $0.3185$ MV/cm and $27.58$ K, the same as the formulas to all digits shown.

At half the runaway field the stable rise is $2.8$ K. Equation (\ref{eq:low}) with $\lambda=0.25/e=0.092$ also gives $2.8$ K. At $0.95E_c$ the two steady states lie at $16.9$ K and $42.0$ K, while (\ref{eq:near}) gives $15.4$ K and $39.8$ K. The last five percent of the field thus carries the stable film from $16.9$ K to $27.6$ K. At $0.80E_c$ the stable state is at $9.0$ K and the unstable one at $62.4$ K. Integrating (\ref{eq:balance}) in time from one percent below the upper state leads back to $9.0$ K, and from one percent above it leads to runaway.

Runaway need not be fast. If the film heats the whole die, $500\ \mu$m of silicon with the room-temperature heat capacity of $1.7$ J/(cm$^3$\,K), then $\tau=1.7\times0.05/0.010=8.5$ s. At $1.2E_c$ a cold film needs about $35$ s to warm by $200$ K. Between $400$ and $600$ K the heat capacity of silicon is somewhat larger, which lengthens this time by roughly a tenth.

\section{Comparison of estimate and solution}

From (\ref{eq:estimate}) and (\ref{eq:Ec}),
\begin{equation}
\frac{E_{\rm est}}{E_c}=\sqrt e=1.65,
\end{equation}
so the estimate for this film is $1.65\times0.3185=0.53$ MV/cm. The powers of $h$, $a$, $\sigma_0$ and $d$ are right, but the field is $65\%$ too high relative to $E_c$. The estimate asks when the unheated conductivity would warm the film by $1/a$. At that rise the conductivity is already $e$ times larger, so the required heat $h/a$ is reached with $E^2$ smaller by the factor $e$. The error is on the unsafe side: a film held at $E_{\rm est}$ has no steady state in the model.

\section{Where the exponential law and the model fail}

\subsection{The full activated law}

The exponential (\ref{eq:sigma}) is the expansion of the exponent in (\ref{eq:arr}) to first order in $\theta$. Without this expansion, steady states obey $E^2=h(T-T_0)/[d\,\sigma(T)]$. Setting the logarithmic derivative to zero gives
\begin{equation}
\frac1{T-T_0}=\frac{E_a}{kT^2}
\quad\Longrightarrow\quad
kT^2-E_aT+E_aT_0=0 .
\end{equation}
The derivative of $E^2$ has the sign of this quadratic, which is positive at $T_0$. The field therefore first reaches a maximum at the smaller root,
\begin{equation}
T_c=\frac{E_a}{2k}\left[1-\sqrt{1-\frac{4kT_0}{E_a}}\,\right],\qquad E_a>4kT_0 .
\end{equation}
The condition also reads $T_c-T_0=kT_c^2/E_a$, which exceeds $kT_0^2/E_a=1/a$ because $T_c>T_0$. The statement $\theta_c=1/a$ is thus the limit $kT_0\ll E_a$ of activated conduction. Here $kT_0/E_a=0.069$, and the critical rise is $32.2$ K instead of $27.6$ K. The runaway field changes less, from $0.3185$ to $0.3306$ MV/cm, or by $3.8\%$ of $E_c$. Beyond the larger root, near $5400$ K, the formula has further steady states, which have no meaning for a solid film.

Since $1/T_0-1/T=\theta/(T_0T)<\theta/T_0^2$, the activated conductivity lies below the exponential for every $\theta>0$. Heating is therefore slower: at the same field of $1.2E_c$ the rise of $200$ K takes $46$ s instead of $35$ s.

\subsection{The real film}

One assumption that such a film can break strongly is a conductivity independent of field. If carriers are released from charged centres, the field lowers the barrier in proportion to $\sqrt E$ (the Poole--Frenkel effect). With an optical permittivity of $6$, the lowering at $E_c$ is $0.175$ eV, five times $kT_0$. Because $\sigma_0$ was specified at $0.30$ MV/cm, close to $E_c$, including the effect in the exponential law moves the runaway field by only $-3.2\%$, to $0.31$ MV/cm. With the full activated law the shift is $-5.1\%$, from $0.331$ to $0.314$ MV/cm. If the same $\sigma_0$ were a zero-field value, the runaway field would be $0.091$ MV/cm, lower by a factor of $3.5$. The conductivity put into (\ref{eq:Ec}) must be the one measured near the runaway field. For the same reason, the rises quoted above for $0.5E_c$ belong to the field-independent model and would be smaller in a Poole--Frenkel film. The heating times at $1.2E_c$ belong to that model too: with the Poole--Frenkel effect and $\sigma_0$ specified at $0.30$ MV/cm, the $35$ s of the exponential law become about $12$ s.

The other effects checked here shift the runaway point only slightly for these numbers. A series resistance of $1.0\ \Omega\,$cm$^2$, against $36.8\ \Omega\,$cm$^2$ for the film at $\theta_c$, raises the critical rise to $29.2$ K and the source voltage from $3.19$ to $3.27$ V. Past the runaway point the same resistance matters much more. With the exponential law the film stops at a rise of about $167$ K just above $3.27$ V, and of about $177$ K at $1.2E_cd=3.8$ V, so the rise of $200$ K is never reached. With the full activated law the film stops near $264$ K at $3.8$ V, and the $46$ s become $60$ s. The temperature drop is about $5\times10^{-5}$ K inside the film and $0.014$ K across the silicon, so a single temperature is a good description through the thickness. Along the die, heat spreads over $\sqrt{\kappa t/h}=2.2$ cm, with $\kappa$ the thermal conductivity and $t$ the thickness of the silicon. This exceeds the side of a die of about $1$ cm. Small, very leaky spots are not covered by this argument. The contacts must also supply the current: thermionic emission can do so for effective barriers up to about $0.7$ eV, counted after any lowering by the field. At that barrier the Fowler--Nordheim exponent, taken with the free-electron mass, is about $130$, so tunnelling from the Fermi level is negligible. Thermally excited electrons can still tunnel just below the top of the barrier, and this contribution can be comparable with the thermionic current.

Electrical breakdown, at very roughly $1$ MV/cm, lies a factor of three above $E_c$, so in this example the thermal limit comes first. That order depends on the chosen film. A thickness of $100$ nm is far above the few nanometres of a transistor gate stack. At fixed $h$ and $a$, equation (\ref{eq:Ec}) gives $E_c\propto(\sigma_0d)^{-1/2}$, so a thinner or less leaky film has a higher thermal limit. This power law holds only if the conductivity does not depend on the field. Thinning the present film to $10$ nm would raise $E_c$ to $1.0$ MV/cm in the field-independent model, but only to about $0.5$ MV/cm with the Poole--Frenkel effect. In that case $\sigma_0d$ must fall by a factor of roughly $400$ before electrical breakdown near $1$ MV/cm comes first. This factor depends strongly on the permittivity assumed: it is about $250$ for a permittivity of $8$ instead of $6$. The numerical output below lists the main values used here.

\section*{Computed values}
\begin{verbatim}
film thickness d = 100 nm
surroundings temperature T0 = 400 K
activation energy Ea = 0.50 eV
conductivity sigma0 at T0 = 1.0e-07 S/cm
field at which sigma0 is specified = 0.30 MV/cm
heat removal h = 0.010 W/(cm^2 K)
thermal energy k*T0 = 0.03447 eV
exponential coefficient a = 0.03626 1/K
critical rise 1/a = 27.58 K
critical rise, numerical fold = 27.58 K
runaway field, formula = 0.3185 MV/cm
runaway field, numerical fold = 0.3185 MV/cm
runaway voltage = 3.185 V
current density at E_c, unheated = 0.0319 A/cm^2
current density at E_c, at fold = 0.0866 A/cm^2
power per area at fold = 0.2758 W/cm^2
E/E_c = 0.50: stable rise 2.81 K, unstable 101.83 K
E/E_c = 0.80: stable rise 9.00 K, unstable 62.40 K
E/E_c = 0.95: stable rise 16.90 K, unstable 42.02 K
silicon thickness = 500 um
silicon heat capacity = 1.70 J/(cm^3 K)
thermal time C/h = 8.50 s
time to 200 K rise at 1.2 E_c, exponential = 34.8 s
time to 200 K rise at 1.2 E_c, Arrhenius = 45.7 s
Arrhenius: critical rise = 32.19 K
Arrhenius: runaway field = 0.3306 MV/cm
Arrhenius: field change = 3.8 %
optical permittivity for Poole-Frenkel = 6.0
Poole-Frenkel lowering at E_c = 0.175 eV
PF, sigma0 at working field: E_c = 0.3085 MV/cm
PF, sigma0 at working field: rise = 27.71 K
PF, sigma0 at working field: change = -3.2 %
PF, sigma0 at zero field: E_c = 0.0910 MV/cm
PF, sigma0 at zero field: rise = 33.92 K
series resistance times area = 1.0 ohm cm^2
film resistance times area at fold = 36.8 ohm cm^2
with series resistance: critical rise = 29.21 K
with series resistance: source voltage = 3.274 V
film thermal conductivity = 0.030 W/(cm K)
silicon thermal conductivity = 1.00 W/(cm K)
temperature drop inside film = 4.6e-05 K
temperature drop across silicon = 0.0138 K
lateral heat-spreading length = 2.24 cm
rough electrical breakdown field = 1.0 MV/cm
breakdown field / runaway field = 3.14
largest contact barrier for J at fold = 0.71 eV
Fowler-Nordheim exponent at that barrier = 129
\end{verbatim}
